# Lindemann-Hinshelwood pressure dependence of precursor decomposition, derived two ways: verification in Python

```python
# Lindemann-Hinshelwood decomposition of a gas-phase precursor A in a carrier M.
#   A + M -> A* + M (k1),  A* + M -> A + M (km1),  A* -> products (k2)
# Result under test: k_uni = k1*k2*[M]/(km1*[M] + k2), which tends to k1*[M] at
# low pressure (second order overall) and to k1*k2/km1 at high pressure (first order).
# Symbols: a = k1*[M], b = km1*[M], c = k2; Z = collision rate constant;
# omega = Z*[M]; x = E0/RT; s = number of classical oscillators;
# Q = equilibrium fraction of molecules with energy above E0;
# L = leading (Hinshelwood) term of Q.
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import k as KB, R, atomic_mass
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 50

# Model parameters
E0 = 200e3            # J/mol
S = 10
K2 = 1e7              # 1/s
MASS_A, MASS_M = 200.0, 30.0   # u
DIAMETER = 0.6e-9     # m
T_REF = 600.0         # K
TAU = 1.0             # s
FRACTION = 0.01
MU = MASS_A * MASS_M / (MASS_A + MASS_M) * atomic_mass


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


def activated_fraction(x, s):
    return math.exp(-x) * sum(x**j / math.factorial(j) for j in range(s))


def leading_term(x, s):
    return math.exp(-x) * x**(s - 1) / math.factorial(s - 1)


def collision_constant(T):
    return math.pi * DIAMETER**2 * math.sqrt(8 * KB * T / (math.pi * MU))


def elementary_rates(T, p):
    omega = collision_constant(T) * p / (KB * T)
    q = activated_fraction(E0 / (R * T), S)
    return omega * q, omega * (1 - q), K2


def k_uni(T, p):
    a, b, c = elementary_rates(T, p)
    return a * c / (b + c)


def slow_and_fast(a, b, c):
    """Decay rates from diagonalizing the kinetic matrix of (A, A*)."""
    a, b, c = mp.mpf(a), mp.mpf(b), mp.mpf(c)
    matrix = mp.matrix([[-a, b], [a, -b - c]])
    values = mp.eig(matrix, left=False, right=False)
    rates = sorted(-mp.re(v) for v in values)
    return rates[0], rates[1]


def slow_rate(T, p):
    return float(slow_and_fast(*elementary_rates(T, p))[0])


# Bounds on the slow rate and on the transient, also where A* is not rare
for a, b, c in [(0.5, 1, 1), (1e-3, 1, 5), (2, 0.3, 0.1), (1e-6, 1e3, 1)]:
    slow, fast = slow_and_fast(a, b, c)
    assert a * c / (a + b + c) < slow < a * c / (b + c)
    assert fast > b + c

# Activated fraction: convolve s exponential energy distributions, then integrate
u, v = sp.symbols("u v", positive=True)
density = sp.Integer(1)
for _ in range(S - 1):
    density = sp.integrate(density.subs(u, v), (v, 0, u))
density_fn = sp.lambdify(u, density, "mpmath")
x_ref = E0 / (R * T_REF)
q_ref = activated_fraction(x_ref, S)
q_quad = mp.quad(lambda y: density_fn(y) * mp.exp(-y),
                 [x_ref, x_ref + 20, x_ref + 60, x_ref + 200])
assert close(float(q_quad), q_ref, 1e-10)
l_ref = leading_term(x_ref, S)

# Fall-off curve, its limits and the local order in [M]
z_ref = collision_constant(T_REF)
k_inf = K2 * q_ref
p_half = K2 * KB * T_REF / z_ref
assert close(slow_rate(T_REF, p_half), k_inf / 2, 1e-6)
assert close(slow_rate(T_REF, p_half / 9), 0.1 * k_inf, 1e-6)
assert close(slow_rate(T_REF, p_half * 9), 0.9 * k_inf, 1e-6)
p_low, p_high = 1e-5 * p_half, 1e5 * p_half
assert close(slow_rate(T_REF, p_low), elementary_rates(T_REF, p_low)[0], 1e-4)
assert close(slow_rate(T_REF, p_high), k_inf, 1e-4)


def order_in_carrier(T, p):
    a, b, c = elementary_rates(T, p)
    return c / (b + c)


pressures = [1.0, 10.0, 100.0, 1e3, 1e4, 1e5]
step = 1e-3
for p in pressures + [p_low, p_high]:
    slope = math.log(slow_rate(T_REF, p * math.exp(step))
                     / slow_rate(T_REF, p * math.exp(-step))) / (2 * step)
    assert abs(slope - order_in_carrier(T_REF, p)) < 1e-6
    assert close(slow_rate(T_REF, p), k_uni(T_REF, p), 1e-6)


# Pure precursor: gamma = collider strength left by each decomposed molecule
def remaining_pure(k1, km1, k2, gamma, t_end):
    def rhs(t, y):
        m = y[0] + y[1] + gamma * y[2]
        net = k1 * y[0] * m - km1 * y[1] * m
        return [-net, net - k2 * y[1], k2 * y[1]]
    sol = solve_ivp(rhs, (0, t_end), [1.0, 0.0, 0.0], method="Radau",
                    rtol=1e-8, atol=1e-13)
    assert sol.success
    return sol.y[0, -1] + sol.y[1, -1]


low_inert = remaining_pure(1e-4, 1.0, 1e3, 0.0, 2e4)
low_active = remaining_pure(1e-4, 1.0, 1e3, 1.0, 2e4)
high_inert = remaining_pure(1e-4, 1.0, 1e-4, 0.0, 2e8)
high_active = remaining_pure(1e-4, 1.0, 1e-4, 1.0, 2e8)
assert close(low_inert, 1 / 3, 5e-3)
assert close(low_active, math.exp(-2), 5e-3)
assert close(high_inert, math.exp(-2), 5e-3)
assert close(high_active, math.exp(-2), 5e-3)


# Activation energy at fixed pressure, against a finite difference in T
def activation_energy(T, p):
    x = E0 / (R * T)
    return (E0 * leading_term(x, S) / activated_fraction(x, S)
            - order_in_carrier(T, p) * R * T / 2)


for p in [p_low, p_half, p_high]:
    dT = 0.05
    numeric = R * T_REF**2 * math.log(slow_rate(T_REF + dT, p)
                                      / slow_rate(T_REF - dT, p)) / (2 * dT)
    assert close(numeric, activation_energy(T_REF, p), 1e-5)


# Upper temperature of the stability window
def window_top(p):
    target = -math.log(1 - FRACTION)
    return brentq(lambda T: math.log(k_uni(T, p) * TAU / target),
                  400, 1000, xtol=1e-10)


tops = [window_top(p) for p in pressures]
for p, T in zip(pressures, tops):
    a, b, c = (mp.mpf(r) for r in elementary_rates(T, p))
    generator = mp.matrix([[-a, b, 0], [a, -b - c, 0], [0, c, 0]])
    product = float(mp.expm(generator * TAU)[2, 0])
    assert close(product, FRACTION, 1e-5)
    shift = (window_top(p * 1.01) - window_top(p / 1.01)) / (2 * math.log(1.01))
    predicted = -order_in_carrier(T, p) * R * T**2 / activation_energy(T, p)
    assert close(shift, predicted, 1e-3)
assert all(t1 > t2 for t1, t2 in zip(tops, tops[1:]))


# Energy-dependent decay: strong-collision integral with Kassel's k(E)
def kassel_rate(x, s, A, omega):
    def integrand(y):
        ke = A * (1 - x / y)**(s - 1)
        f = math.exp(-y + (s - 1) * math.log(y) - math.lgamma(s))
        return omega * ke / (omega + ke) * f
    edges = [x, x + 3, x + 10, x + 30, x + 100]
    return sum(quad(integrand, lo, hi, epsabs=0, epsrel=1e-9, limit=200)[0]
               for lo, hi in zip(edges, edges[1:]))


# Master equation on an energy grid, small case (omega = 1)
x_t, s_t = 15.0, 3
nodes, weights = [], []
for lo, hi, n in [(0, x_t, 40), (x_t, 25, 50), (25, 70, 60)]:
    g, w = np.polynomial.legendre.leggauss(n)
    nodes.append(0.5 * (hi - lo) * g + 0.5 * (hi + lo))
    weights.append(0.5 * (hi - lo) * w)
grid, wts = np.concatenate(nodes), np.concatenate(weights)
pop = wts * grid**(s_t - 1) * np.exp(-grid) / math.factorial(s_t - 1)
above = grid > x_t
q_t = activated_fraction(x_t, s_t)


def master_rate(k_energy):
    root = np.sqrt(pop)
    return np.linalg.eigvalsh(np.diag(1 + k_energy) - np.outer(root, root))[0]


for strength in [0.1, 1.0, 10.0, 100.0]:
    constant = master_rate(np.where(above, strength, 0.0))
    assert close(constant, q_t * strength / (1 + strength), 3e-4)
    k_energy = np.where(above, strength * (1 - x_t / grid)**(s_t - 1), 0.0)
    varying = master_rate(k_energy)
    assert close(varying, kassel_rate(x_t, s_t, strength, 1.0), 3e-4)
    mean_k = strength * math.exp(-x_t) / q_t
    assert varying < q_t * mean_k / (1 + mean_k)

# Kassel prefactor matched to the same high-pressure limit at T_REF
A_kassel = k_inf * math.exp(x_ref)
assert close(kassel_rate(x_ref, S, A_kassel, 1e25), k_inf, 1e-5)
k_kassel = kassel_rate(x_ref, S, A_kassel, K2)
assert k_kassel < k_inf / 2

print(f"Masses A, M: {MASS_A:.0f}, {MASS_M:.0f} u")
print(f"Reduced mass: {MU / atomic_mass:.3f} u")
print(f"Collision diameter: {DIAMETER * 1e9:.1f} nm")
print(f"E0: {E0 / 1e3:.0f} kJ/mol; s: {S}; k2: {K2:.1e} 1/s")
print(f"Reference temperature: {T_REF:.0f} K")
print(f"x = E0/RT: {x_ref:.3f}")
print(f"exp(-x): {math.exp(-x_ref):.4e}")
print(f"Activated fraction Q: {q_ref:.4e}")
print(f"Leading term L: {l_ref:.4e}; L/Q: {l_ref / q_ref:.4f}")
print(f"Q/exp(-x): {q_ref * math.exp(x_ref):.4e}")
print(f"Z: {z_ref:.4e} m^3/s")
print(f"k1 = Z*Q: {z_ref * q_ref:.4e} m^3/s")
print(f"High-pressure k_inf: {k_inf:.5f} 1/s")
print(f"[M] at half fall-off: {K2 / z_ref:.4e} 1/m^3")
print(f"Half fall-off pressure: {p_half:.2f} Pa = {p_half / 133.322368:.3f} Torr")
print(f"Pressure at 10% and 90% of k_inf: {p_half / 9:.2f}, {p_half * 9:.1f} Pa")
for p in pressures:
    print(f"p={p:.0f} Pa: k_uni={k_uni(T_REF, p):.4e} 1/s, "
          f"k/k_inf={k_uni(T_REF, p) / k_inf:.4f}, "
          f"total order={1 + order_in_carrier(T_REF, p):.4f}")
print(f"Window: {FRACTION * 100:.0f}% decomposed in {TAU:.0f} s, "
      f"k needed: {-math.log(1 - FRACTION) / TAU:.6f} 1/s")
for p, T in zip(pressures, tops):
    print(f"p={p:.0f} Pa: upper temperature {T:.1f} K")
print(f"Rise in upper temperature, 100 kPa to 1 Pa: {tops[0] - tops[-1]:.1f} K")
for name, p in [("low", p_low), ("half", p_half), ("high", p_high)]:
    print(f"E_a at fixed p, {name}: {activation_energy(T_REF, p) / 1e3:.2f} kJ/mol")
print(f"Kassel prefactor A: {A_kassel:.3e} 1/s")
print(f"Kassel k at half fall-off pressure: {k_kassel:.5f} 1/s")
print(f"Kassel/Lindemann there: {k_kassel / (k_inf / 2):.4f}")
print("Pure precursor, fraction left at reduced time 2:")
print(f"  low p, inert products: {low_inert:.4f}")
print(f"  low p, active products: {low_active:.4f}")
print(f"  high p, inert products: {high_inert:.4f}")
print(f"  high p, active products: {high_active:.4f}")
print("PASS")
```

Running it gives:

```
Masses A, M: 200, 30 u
Reduced mass: 26.087 u
Collision diameter: 0.6 nm
E0: 200 kJ/mol; s: 10; k2: 1.0e+07 1/s
Reference temperature: 600 K
x = E0/RT: 40.091
exp(-x): 3.8797e-18
Activated fraction Q: 3.6569e-09
Leading term L: 2.8604e-09; L/Q: 0.7822
Q/exp(-x): 9.4258e+08
Z: 7.8923e-16 m^3/s
k1 = Z*Q: 2.8861e-24 m^3/s
High-pressure k_inf: 0.03657 1/s
[M] at half fall-off: 1.2671e+22 1/m^3
Half fall-off pressure: 104.96 Pa = 0.787 Torr
Pressure at 10% and 90% of k_inf: 11.66, 944.7 Pa
p=1 Pa: k_uni=3.4511e-04 1/s, k/k_inf=0.0094, total order=1.9906
p=10 Pa: k_uni=3.1810e-03 1/s, k/k_inf=0.0870, total order=1.9130
p=100 Pa: k_uni=1.7842e-02 1/s, k/k_inf=0.4879, total order=1.5121
p=1000 Pa: k_uni=3.3095e-02 1/s, k/k_inf=0.9050, total order=1.0950
p=10000 Pa: k_uni=3.6189e-02 1/s, k/k_inf=0.9896, total order=1.0104
p=100000 Pa: k_uni=3.6531e-02 1/s, k/k_inf=0.9990, total order=1.0010
Window: 1% decomposed in 1 s, k needed: 0.010050 1/s
p=1 Pa: upper temperature 675.0 K
p=10 Pa: upper temperature 623.3 K
p=100 Pa: upper temperature 589.2 K
p=1000 Pa: upper temperature 578.1 K
p=10000 Pa: upper temperature 576.6 K
p=100000 Pa: upper temperature 576.4 K
Rise in upper temperature, 100 kPa to 1 Pa: 98.6 K
E_a at fixed p, low: 153.95 kJ/mol
E_a at fixed p, half: 155.19 kJ/mol
E_a at fixed p, high: 156.44 kJ/mol
Kassel prefactor A: 9.426e+15 1/s
Kassel k at half fall-off pressure: 0.00126 1/s
Kassel/Lindemann there: 0.0691
Pure precursor, fraction left at reduced time 2:
  low p, inert products: 0.3335
  low p, active products: 0.1356
  high p, inert products: 0.1354
  high p, active products: 0.1354
PASS
```
